# Square-root growth of conductivity in a harmonic chain with velocity exchange: a numerical check

```python
"""Heat conduction in a harmonic chain with random velocity exchange.

Result under test: for an unpinned chain of n unit masses between fixed walls,
    kappa = J*n/(T_hot - T_cold)  ->  C*sqrt(n),
    C = sqrt(2)*pi**1.5*omega**1.5 / (32*S*sqrt(gamma)),
    S = sum over odd k of k**-1.5.
omega**2: spring constant; gamma: velocity-swap rate of each neighbour pair;
lam: friction of the Langevin baths on the two end particles; J: energy current.
V = <p p> and Z = <q p> are stationary second moments (q displacement,
p velocity). Moments are computed as deviations from equilibrium at the mean
temperature, for T_hot - T_cold = 1. Units: mass = k_B = lattice spacing = 1.
"""
import numpy as np
import scipy.sparse as sp
import sympy as sy
from scipy.linalg import expm, solve_continuous_lyapunov
from scipy.sparse.linalg import spsolve
from scipy.special import zeta


def chain_matrices(n, omega, pin=0.0):
    """Spring matrix, reflecting Laplacian and end-site projector."""
    one = sp.identity(n, format="csr")
    hop = sp.diags([1.0, 1.0], [-1, 1], shape=(n, n))
    spring = (omega**2 * (2 * one - hop) + pin * one).tocsr()
    diff = sp.diags([1.0, -1.0], [0, -1], shape=(n, n - 1)).tocsr()
    laplace = (-(diff @ diff.T)).tocsr()
    ends = np.zeros(n)
    ends[[0, -1]] = 1.0
    return one, spring, laplace, sp.diags([ends], [0]).tocsr()


def swap_generator(n):
    """Sparse matrix of V -> sum over bonds (P V P - V), P = swap of a pair."""
    one, _, lap, _ = chain_matrices(n, 1.0)
    b = np.arange(n - 1)
    rows = np.concatenate([b * n + b, b * n + b + 1,
                           (b + 1) * n + b, (b + 1) * n + b + 1])
    vals = np.repeat([1.0, -1.0, -1.0, 1.0], n - 1)
    g = sp.csr_matrix((vals, (rows, np.tile(b, 4))), shape=(n * n, n - 1))
    return (sp.kron(lap, one) + sp.kron(one, lap) + g @ g.T).tocsr()


def steady_state(n, omega, gamma, lam, pin=0.0):
    """Solve the moment equations (n even). <q q> is eliminated by demanding
    its symmetry; exchange and left-right symmetries reduce the unknowns."""
    one, k, lap, r = chain_matrices(n, omega, pin)
    a_vv = gamma * swap_generator(n) - lam * (sp.kron(r, one) + sp.kron(one, r))
    a_zv = sp.kron(k, one) - sp.kron(one, k)
    a_vz = -a_zv
    a_zz = (gamma * (sp.kron(k, lap) + sp.kron(lap, k))
            - lam * (sp.kron(k, r) + sp.kron(r, k)))
    i, j = np.indices((n, n)).reshape(2, -1)
    sel_v = np.flatnonzero((i >= j) & (i + j < n - 1))
    sel_z = np.flatnonzero((i > j) & (i + j <= n - 1))

    def basis(sel, sign):
        a, b, m = i[sel], j[sel], n - 1
        rows = np.concatenate([a * n + b, b * n + a,
                               (m - a) * n + m - b, (m - b) * n + m - a])
        vals = np.repeat([1.0, sign, -1.0, -sign], len(sel))
        cols = np.tile(np.arange(len(sel)), 4)
        mat = sp.csr_matrix((vals, (rows, cols)), shape=(n * n, len(sel)))
        mat.sum_duplicates()
        mat.data = np.sign(mat.data)
        return mat

    basis_v, basis_z = basis(sel_v, 1.0), basis(sel_z, -1.0)
    system = sp.bmat([
        [a_vv.tocsr()[sel_v] @ basis_v, a_vz.tocsr()[sel_v] @ basis_z],
        [a_zv.tocsr()[sel_z] @ basis_v, a_zz.tocsr()[sel_z] @ basis_z]],
        format="csc")
    source = np.zeros(n * n)
    source[0], source[-1] = -lam, lam        # bath deviations +1/2 and -1/2
    rhs = np.concatenate([source[sel_v], np.zeros(len(sel_z))])
    sol = spsolve(system, rhs)
    v = (basis_v @ sol[:len(sel_v)]).reshape(n, n)
    z = (basis_z @ sol[len(sel_v):]).reshape(n, n)
    return v, z


def bath_current(v, lam):
    return lam * (0.5 - v[0, 0])


def simulate_moments(n, omega, gamma, lam, walkers=4000, dt=0.05, steps=2200):
    """Stochastic trajectories with baths at 1.5 and 0.5: returns V and Z."""
    rng = np.random.default_rng(7)
    _, k, _, r = chain_matrices(n, omega)
    k, r = k.toarray(), r.toarray()
    drift = np.block([[np.zeros((n, n)), np.eye(n)], [-k, -lam * r]])
    noise = np.zeros((2 * n, 2 * n))
    noise[n, n], noise[-1, -1] = 2 * lam * 1.5, 2 * lam * 0.5
    cov = solve_continuous_lyapunov(drift, -noise)
    prop = expm(drift * dt)
    w, u = np.linalg.eigh(cov - prop @ cov @ prop.T)
    kick = u * np.sqrt(np.clip(w, 0, None))
    prob = 0.5 * (1 - np.exp(-2 * gamma * dt))   # odd number of swaps in dt
    x = rng.normal(size=(walkers, 2 * n))
    total, count = np.zeros((2 * n, 2 * n)), 0
    for step in range(steps):
        x = x @ prop.T + rng.normal(size=x.shape) @ kick.T
        keep = step >= 400
        if keep:
            total += x.T @ x
        bonds = range(n - 1) if step % 2 else range(n - 2, -1, -1)
        for b in bonds:
            rows = np.flatnonzero(rng.random(walkers) < prob)
            left, right = x[rows, n + b].copy(), x[rows, n + b + 1].copy()
            x[rows, n + b], x[rows, n + b + 1] = right, left
        if keep:
            total += x.T @ x
            count += 2 * walkers
    total /= count
    return total[n:, n:], total[:n, n:]


odd = np.arange(1, 4001, 2)
S = (1 - 2**-1.5) * zeta(1.5)


def predicted_c(omega, gamma):
    return np.sqrt(2) * np.pi**1.5 * omega**1.5 / (32 * S * np.sqrt(gamma))


def predicted_profile(y):
    return np.cos(np.pi * np.outer(y, odd)) @ odd**-1.5 / (2 * S)


def predicted_z(r, s, n, omega, gamma, current):
    q = odd * np.pi / n
    alpha = np.sqrt(omega * q / (2 * gamma))
    ar = np.outer(r, alpha)
    weight = 4 / (np.pi * odd) * np.sin(q * s) / alpha
    return -current / omega**2 * (np.exp(-ar) * np.sin(ar)) @ weight


def extract_c(sizes, kappas):
    """Coefficient of sqrt(n) beside ln n, constant and 1/sqrt(n) terms."""
    x = np.array(sizes, float)
    table = np.column_stack([x**0.5, np.log(x), np.ones_like(x), x**-0.5])
    return np.linalg.solve(table, np.array(kappas))[0]


# Swap generator against explicit exchange of rows and columns
rng0 = np.random.default_rng(1)
m0 = rng0.normal(size=(6, 6))
m0 = m0 + m0.T
explicit = np.zeros((6, 6))
for b0 in range(5):
    order = np.arange(6)
    order[[b0, b0 + 1]] = order[[b0 + 1, b0]]
    explicit += m0[np.ix_(order, order)] - m0
assert np.allclose(swap_generator(6) @ m0.ravel(), explicit.ravel())

# Decaying solution of the fourth-order equation and its diagonal conditions
rr, om, ga, qq = sy.symbols("r omega gamma q", positive=True)
al = sy.sqrt(om * qq / (2 * ga))
f = sy.exp(-al * rr) * sy.sin(al * rr) / al
assert sy.simplify(ga**2 * sy.diff(f, rr, 4) + om**2 * qq**2 * f) == 0
assert f.subs(rr, 0) == 0 and sy.simplify(sy.diff(f, rr).subs(rr, 0) - 1) == 0
assert sy.simplify(sy.diff(f, rr, 2).subs(rr, 0) + 2 * al) == 0

omega, gamma, lam = 1.0, 0.7, 1.0
sizes = [30, 60, 120, 240]

# Moment equations against trajectories (statistical error about 0.005)
v4, z4 = steady_state(4, omega, gamma, lam)
v_sim, z_sim = simulate_moments(4, omega, gamma, lam)
sim_error = max(np.abs(v_sim - np.eye(4) - v4).max(), np.abs(z_sim - z4).max())
assert sim_error < 0.025, sim_error

# Main parameter set
currents, kappas, profile_errors = [], [], []
for n in sizes:
    v, z = steady_state(n, omega, gamma, lam)
    temp = np.diag(v)
    current = bath_current(v, lam)
    mech = -omega**2 * np.diag(z, -1)
    exch = -gamma / 2 * np.diff(temp)
    assert np.allclose(mech + exch, current, rtol=1e-5, atol=0)
    y = (np.arange(n) + 0.5) / n
    profile_errors.append(np.abs(temp - predicted_profile(y)).max())
    currents.append(current)
    kappas.append(current * n)
n = sizes[-1]
exchange_share = exch[n // 2 - 1] / current
assert profile_errors[-1] < 0.05, profile_errors
assert profile_errors[-1] < 0.75 * profile_errors[1], profile_errors

# Local law linking curvature of Z at the diagonal to the temperature gradient
c = n // 2 - 1
curvature = (z[c + 2, c] + z[c + 1, c - 1]) / 2 - 2 * z[c + 1, c]
gradient = temp[c + 1] - temp[c]
law_ratio = -2 * gamma * curvature / gradient
assert abs(law_ratio - 1) < 0.12, law_ratio

# Field Z along two lines across the diagonal (corrections of order n**-0.5)
r_odd = np.arange(1, 100, 2)
z_errors = []
for total_index in (n - 1, n // 2 - 1):
    rows, cols = (total_index + r_odd) // 2, (total_index - r_odd) // 2
    z_num = z[rows, cols]
    z_the = predicted_z(r_odd, (total_index + 1) / 2, n, omega, gamma, current)
    z_errors.append(np.abs(z_num - z_the).max() / np.abs(z_the).max())
    if total_index == n - 1:
        peak = np.argmax(np.abs(z_num))
        peak_data = (r_odd[peak], z_num[peak], z_the[peak])
assert max(z_errors) < 0.12, z_errors

# Prefactor for the main set and for a set with all three rates changed
c_num, c_the = extract_c(sizes, kappas), predicted_c(omega, gamma)
assert abs(c_num / c_the - 1) < 0.03, (c_num, c_the)
omega2, gamma2, lam2 = 1.5, 0.6, 3.0
kappas2 = [n2 * bath_current(steady_state(n2, omega2, gamma2, lam2)[0], lam2)
           for n2 in sizes]
c_num2, c_the2 = extract_c(sizes, kappas2), predicted_c(omega2, gamma2)
assert abs(c_num2 / c_the2 - 1) < 0.05, (c_num2, c_the2)

exponents = np.diff(np.log(kappas)) / np.log(2)
assert abs(exponents[-1] - 0.5) < 0.08, exponents

# Control: an on-site spring removes the growth
pin = 1.0
kp = [m * bath_current(steady_state(m, omega, gamma, lam, pin)[0], lam)
      for m in (60, 120)]
pinned_exponent = np.log(kp[1] / kp[0]) / np.log(2)
assert abs(pinned_exponent) < 0.15, pinned_exponent

print("All quantities in model units (mass = k_B = spacing = 1)")
print(f"omega = {omega}, gamma = {gamma}, lambda = {lam}, T difference = 1")
print(f"S, sum over odd n of n^-1.5 = {S:.5f}")
print(f"C*sqrt(gamma)/omega^1.5 (pure number) = {predicted_c(1, 1):.5f}")
print(f"4-particle chain: J from moment equations = {bath_current(v4, lam):.4f}")
print(f"4-particle chain: largest moment difference to trajectories"
      f" = {sim_error:.4f}")
for n1, j1, k1, e1 in zip(sizes, currents, kappas, profile_errors):
    print(f"N = {n1:3d}: J = {j1:.6f}, kappa = {k1:.4f}, C*sqrt(N) ="
          f" {c_the * n1**0.5:.4f}, max profile error = {e1:.4f}")
print("local exponents of kappa, successive doublings:",
      " ".join(f"{e:.4f}" for e in exponents))
print(f"C extracted = {c_num:.5f}, C predicted = {c_the:.5f}")
print(f"second set: omega = {omega2}, gamma = {gamma2}, lambda = {lam2}")
print("second set: kappa =", " ".join(f"{k2:.4f}" for k2 in kappas2))
print(f"second set: C extracted = {c_num2:.5f}, predicted = {c_the2:.5f}")
print(f"N = {n}: exchange share of current at centre = {exchange_share:.4f}")
print(f"N = {n}: -2*gamma*Z_rr / T' at centre = {law_ratio:.4f}")
print(f"N = {n}: peak of Z on central line at r = {peak_data[0]}:"
      f" {peak_data[1]:.5f}, predicted {peak_data[2]:.5f}")
print(f"N = {n}: max error of Z relative to peak, s = N/2: {z_errors[0]:.4f},"
      f" s = N/4: {z_errors[1]:.4f}")
print("Temperature minus mean, N = 240 (computed, series, straight line):")
for y1 in (0.05, 0.1, 0.25, 0.4):
    t_num = np.interp(y1, y, temp)
    print(f"  s/N = {y1:.2f}: {t_num:.4f}, {predicted_profile([y1])[0]:.4f},"
          f" {0.5 - y1:.4f}")
print(f"pinned control, on-site spring constant {pin}: kappa(60) = {kp[0]:.4f},"
      f" kappa(120) = {kp[1]:.4f}, exponent = {pinned_exponent:.4f}")
print("PASS")
```

Output:

```
All quantities in model units (mass = k_B = spacing = 1)
omega = 1.0, gamma = 0.7, lambda = 1.0, T difference = 1
S, sum over odd n of n^-1.5 = 1.68876
C*sqrt(gamma)/omega^1.5 (pure number) = 0.14572
4-particle chain: J from moment equations = 0.1555
4-particle chain: largest moment difference to trajectories = 0.0035
N =  30: J = 0.041235, kappa = 1.2371, C*sqrt(N) = 0.9540, max profile error = 0.0437
N =  60: J = 0.027227, kappa = 1.6336, C*sqrt(N) = 1.3491, max profile error = 0.0328
N = 120: J = 0.018278, kappa = 2.1934, C*sqrt(N) = 1.9079, max profile error = 0.0244
N = 240: J = 0.012435, kappa = 2.9845, C*sqrt(N) = 2.6982, max profile error = 0.0186
local exponents of kappa, successive doublings: 0.4011 0.4251 0.4443
C extracted = 0.17434, C predicted = 0.17417
second set: omega = 1.5, gamma = 0.6, lambda = 3.0
second set: kappa = 2.2553 3.0585 4.1646 5.7083
second set: C extracted = 0.33646, predicted = 0.34561
N = 240: exchange share of current at centre = 0.0771
N = 240: -2*gamma*Z_rr / T' at centre = 0.9628
N = 240: peak of Z on central line at r = 9: -0.04751, predicted -0.04692
N = 240: max error of Z relative to peak, s = N/2: 0.0192, s = N/4: 0.0249
Temperature minus mean, N = 240 (computed, series, straight line):
  s/N = 0.05: 0.3646, 0.3526, 0.4500
  s/N = 0.10: 0.3034, 0.2907, 0.4000
  s/N = 0.25: 0.1720, 0.1631, 0.2500
  s/N = 0.40: 0.0662, 0.0626, 0.1000
pinned control, on-site spring constant 1.0: kappa(60) = 0.7118, kappa(120) = 0.7417, exponent = 0.0593
PASS
```
